# Expanding the DKH1 and DKH2 Hamiltonians in powers of 1/c

## Problem

An electron moves in a local potential energy $V(\mathbf r)$. In Hartree atomic units, with the rest energy $c^2$ subtracted, its Dirac Hamiltonian is

$$H=c\,\boldsymbol\alpha\cdot\mathbf p+(\beta-1)c^2+V,\qquad \boldsymbol\alpha=\begin{pmatrix}0&\boldsymbol\sigma\\ \boldsymbol\sigma&0\end{pmatrix},\quad \beta=\begin{pmatrix}1&0\\0&-1\end{pmatrix}.$$

The Douglas-Kroll-Hess (DKH) method first applies the unitary transformation that decouples electronic and positronic states of a free particle. It then removes the remaining coupling order by order in $V$. DKH1 keeps the electronic block to first order in $V$, DKH2 to second order.

(a) Expand the DKH1 Hamiltonian through order $c^{-2}$.

(b) Find the leading term in $1/c$ of the correction that DKH2 adds to DKH1.

(c) Can the term found in (b) be used for the 1s state of $V=-Z/r$?

In (a) and (b), $V$ is smooth and bounded and varies slowly over the length $1/c$ (about $7\times10^{-3}$ bohr), and the momenta in the state are well below $c$.

## The DKH1 Hamiltonian

Define three functions of the momentum,

$$E_p=c\sqrt{p^2+c^2},\qquad A=\sqrt{\frac{E_p+c^2}{2E_p}},\qquad \mathbf P=\frac{c\,\mathbf p}{E_p+c^2},$$

and write $R=\boldsymbol\alpha\cdot\mathbf P$. The free-particle transformation is $U_0=A(1+\beta R)$. Since $\beta$ anticommutes with $\boldsymbol\alpha$, we have $(\beta R)^\dagger=R\beta=-\beta R$ and $(\beta R)^2=-R^2=-P^2$. From $c^2p^2=E_p^2-c^4$,

$$P^2=\frac{E_p-c^2}{E_p+c^2},\qquad A^2(1+P^2)=1, \tag{1}$$

so $U_0U_0^\dagger=A^2(1+\beta R)(1-\beta R)=A^2(1+P^2)=1$.

Let $D_0=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2$, for which $D_0^2=E_p^2$. The operator $\beta R$ anticommutes with both parts of $D_0$, so $D_0(1-\beta R)=(1+\beta R)D_0$ and

$$U_0D_0U_0^\dagger=A^2(1+\beta R)^2D_0=A^2(1-P^2+2\beta R)D_0 .$$

Here $A^2(1-P^2)=c^2/E_p$ and $2A^2\beta R=c\,\beta\,\boldsymbol\alpha\cdot\mathbf p/E_p$. The prefactor is therefore $\beta D_0/E_p$, and the result is $\beta D_0^2/E_p=\beta E_p$.

For the potential, $V\beta R=\beta VR$ and $\beta RV\beta R=-RVR$, so

$$U_0VU_0^\dagger=A(1+\beta R)V(1-\beta R)A=\underbrace{A(V+RVR)A}_{\mathcal E_1}+\underbrace{\beta A[R,V]A}_{\mathcal O_1}. \tag{2}$$

The even part $\mathcal E_1$ is block diagonal. The odd part $\mathcal O_1$ couples the two blocks. In the electronic (upper) block,

$$H_{\rm DKH1}=E_p-c^2+AVA+A\,\boldsymbol\sigma\cdot\mathbf P\,V\,\boldsymbol\sigma\cdot\mathbf P\,A. \tag{3}$$

## A tempting solution

The kinetic energy expands as

$$E_p-c^2=c^2\left(\sqrt{1+p^2/c^2}-1\right)=\frac{p^2}{2}-\frac{p^4}{8c^2}+\frac{p^6}{16c^4}-\dots \tag{4}$$

For the potential terms one may argue as follows. They already carry a relativistic factor, and moving $p$ past $V$ produces a commutator, which is a further small correction. To leading order the factors may then be reordered freely. With $(\boldsymbol\sigma\cdot\mathbf P)^2=P^2$ and equation (1),

$$AVA+A\,\boldsymbol\sigma\cdot\mathbf P\,V\,\boldsymbol\sigma\cdot\mathbf P\,A\;\to\;A^2(1+P^2)V=V .$$

The answer to (a) would be $p^2/2+V-p^4/(8c^2)$. By the same argument $[R,V]\to0$, so $\mathcal O_1$ vanishes, nothing is left to decouple, and the answer to (b) would be zero. Darwin and spin-orbit terms would be absent at both levels.

## Where it fails

The commutator is small in a different parameter. Acting on any function $\psi$,

$$[p_j,V]\psi=-i\,\partial_j(V\psi)+iV\partial_j\psi=-i(\partial_jV)\psi ,$$

and no power of $1/c$ appears. With $\hbar$ restored the right side is $-i\hbar\,\partial_jV$, so reordering discards terms of higher order in $\hbar$. That is a classical approximation, whereas the problem asks for an expansion in $1/c$ at fixed $\hbar$. In a bound state of low quantum number, the potential can change appreciably over one wavelength, and the commutator terms can then be comparable with the relativistic correction that was kept.

The cancellation in the tempting solution does contain something true: if $V$ is a constant, it passes through the transformation unchanged. Every relativistic correction to the potential must therefore involve derivatives of $V$, and these are what the reordering threw away.

## Solution of (a)

From $A^2=\tfrac12(1+c^2/E_p)$ and $c^2/E_p=1-p^2/(2c^2)+\dots$ we get $A^2=1-p^2/(4c^2)+\dots$, hence

$$A=1-\frac{p^2}{8c^2}+O(c^{-4}),\qquad \mathbf P=\frac{\mathbf p}{2c}+O(c^{-3}).$$

Inserting these in (3) with the operator order kept, the potential part is

$$V-\frac{p^2V+Vp^2}{8c^2}+\frac{\boldsymbol\sigma\cdot\mathbf p\,V\,\boldsymbol\sigma\cdot\mathbf p}{4c^2}
=V+\frac{2\,\boldsymbol\sigma\cdot\mathbf p\,V\,\boldsymbol\sigma\cdot\mathbf p-p^2V-Vp^2}{8c^2}.$$

Because $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$, the numerator is a double commutator:

$$[\boldsymbol\sigma\cdot\mathbf p,[\boldsymbol\sigma\cdot\mathbf p,V]]=p^2V-2\,\boldsymbol\sigma\cdot\mathbf p\,V\,\boldsymbol\sigma\cdot\mathbf p+Vp^2 ,$$

which is minus the numerator. Write $\mathbf g=\nabla V$. The inner commutator is $-i\boldsymbol\sigma\cdot\mathbf g$. For the outer one, use $\boldsymbol\sigma\cdot\mathbf a\,\boldsymbol\sigma\cdot\mathbf b=\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot(\mathbf a\times\mathbf b)$, which holds for operators if their order is kept. Two products are needed:

- $\mathbf p\cdot\mathbf g=\mathbf g\cdot\mathbf p-i\nabla^2V$, by the product rule;
- $\mathbf p\times\mathbf g=-\mathbf g\times\mathbf p$, because the extra term $-i\nabla\times\mathbf g$ vanishes for a gradient.

Therefore

$$\boldsymbol\sigma\cdot\mathbf p\,\boldsymbol\sigma\cdot\mathbf g-\boldsymbol\sigma\cdot\mathbf g\,\boldsymbol\sigma\cdot\mathbf p=-i\nabla^2V-2i\,\boldsymbol\sigma\cdot(\mathbf g\times\mathbf p).$$

Multiplying by the factor $-i$ of the inner commutator gives $-\nabla^2V-2\boldsymbol\sigma\cdot(\mathbf g\times\mathbf p)$ for the double commutator. Multiplying by $-1/(8c^2)$ and adding (4),

$$\boxed{H_{\rm DKH1}=\frac{p^2}{2}+V-\frac{p^4}{8c^2}+\frac{\nabla^2V}{8c^2}+\frac{\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)}{4c^2}+O(c^{-4})} \tag{5}$$

The three corrections are the mass-velocity, Darwin and spin-orbit terms. In a central potential $\nabla V\times\mathbf p=(V'/r)\mathbf L$, so the last one is $V'\boldsymbol\sigma\cdot\mathbf L/(4c^2r)$. Since $\mathbf J=\mathbf L+\boldsymbol\sigma/2$,

$$\boldsymbol\sigma\cdot\mathbf L=j(j+1)-l(l+1)-\tfrac34 ,$$

which is $0$ for s$_{1/2}$, $-2$ for p$_{1/2}$ and $+1$ for p$_{3/2}$.

## Solution of (b)

The coupling $\mathcal O_1$ is removed to first order in $V$ by a second unitary transformation $U_1=1+W+\tfrac12W^2+\dots$, where $W$ is odd, antihermitian and of first order in $V$. Through second order in $W$, an operator $X$ becomes $X+[W,X]+\tfrac12[W,[W,X]]$. Applied to $\beta E_p+\mathcal E_1+\mathcal O_1$, this leaves at first order in $V$ the odd terms $\mathcal O_1+[W,\beta E_p]$. They cancel if

$$[W,\beta E_p]=-\mathcal O_1. \tag{6}$$

At second order the terms are $[W,\mathcal E_1]+[W,\mathcal O_1]+\tfrac12[W,[W,\beta E_p]]$. By (6) the last one equals $-\tfrac12[W,\mathcal O_1]$. The first is odd and does not enter the electronic block at this order. The new even term is

$$\mathcal E_2=\tfrac12[W,\mathcal O_1],$$

and its electronic block is $H_{\rm DKH2}-H_{\rm DKH1}$.

To solve (6), note that $W$ anticommutes with $\beta$, so $[W,\beta E_p]=-\beta(WE_p+E_pW)$ and $WE_p+E_pW=\beta\mathcal O_1$. In momentum space $E_p$ is a number, and the kernel is

$$W(\mathbf p,\mathbf p')=\frac{\beta\,\mathcal O_1(\mathbf p,\mathbf p')}{E_p+E_{p'}} . \tag{7}$$

Now expand in $1/c$. With $A\to1$, $\mathbf P\to\mathbf p/(2c)$ and $E_p+E_{p'}\to2c^2$,

$$\mathcal O_1\to\frac{\beta[\boldsymbol\alpha\cdot\mathbf p,V]}{2c}=-\frac{i\beta\,\boldsymbol\alpha\cdot\nabla V}{2c},\qquad W\to\frac{\beta\mathcal O_1}{2c^2}.$$

Since $\mathcal O_1\beta=-\beta\mathcal O_1$,

$$\mathcal E_2\to\frac{\beta\mathcal O_1^2-\mathcal O_1\beta\mathcal O_1}{4c^2}=\frac{\beta\mathcal O_1^2}{2c^2}.$$

The square has a factor $(-i)^2=-1$ and a second minus sign from $\beta\,\boldsymbol\alpha\cdot\mathbf g\,\beta\,\boldsymbol\alpha\cdot\mathbf g=-(\boldsymbol\alpha\cdot\mathbf g)^2=-g^2$. Hence $\mathcal O_1^2\to(\nabla V)^2/(4c^2)$. The neglected parts of $A$, $\mathbf P$ and $E_p$ are smaller by $p^2/c^2$, where $p$ stands both for the momenta in the state and for the intermediate momenta supplied by $\nabla V$. The latter are small only if $V$ varies slowly over the length $1/c$. In the electronic block $\beta=1$, so

$$\boxed{H_{\rm DKH2}-H_{\rm DKH1}=\frac{(\nabla V)^2}{8c^4}+O(c^{-6})} \tag{8}$$

This has the form of second-order perturbation theory: a coupling of size $|\nabla V|/(2c)$ to states lying $2c^2$ lower pushes the electronic levels up.

Equation (8) is the leading DKH2 correction, not the complete $c^{-4}$ Hamiltonian. DKH1 has $c^{-4}$ terms of its own, among them $p^6/(16c^4)$ from (4).

**What DKH2 leaves out.** The ratio $H/c^2$ depends on $\mathbf p/c$ and $V/c^2$, so a term with $a$ factors of $V$ and $b$ factors of $p$ (a gradient counts as one) scales as $c^{\,2-2a-b}$. Two facts restrict $b$.

- Changing the sign of $c$ in $c\,\boldsymbol\alpha\cdot\mathbf p$ is the same as replacing $H$ by $\beta H\beta$, which leaves the electronic block unchanged. Hence $b$ is even.
- A constant added to $V$ merely shifts the transformed Hamiltonian. For $a\ge2$ each $V$ must therefore be differentiated, so $b\ge a$.

DKH1 omits terms from $a=2$, $b=2$ onward, so its energy error starts at $c^{-4}$. DKH2 omits terms from $a=3$ onward. There $b$ is at least 4, and the error starts at $c^{-8}$. The odd term left behind at second order in $V$ affects energies at $a=4$, which is later still.

## A worked example

Take $V=-D\,e^{-r^2/b^2}$ with $D=20$ hartree and $b=1.5$ bohr (this $b$ is a length), and consider the lowest s$_{1/2}$, p$_{1/2}$ and p$_{3/2}$ levels. The DKH operators (3) and (7) are used unexpanded in a momentum basis. The terms of (5) and (8) are expectation values in the nonrelativistic states. Energies in the table are in $10^{-4}$ hartree.

| | s$_{1/2}$ | p$_{1/2}$ | p$_{3/2}$ |
|---|---|---|---|
| mass-velocity | −3.422 | −6.922 | −6.922 |
| Darwin | 2.665 | 2.110 | 2.110 |
| spin-orbit | 0 | −3.480 | 1.740 |
| sum | −0.757 | −8.292 | −3.072 |
| DKH1 minus nonrelativistic | −0.758 | −8.291 | −3.073 |

The spin-orbit entries of the p levels stand in the ratio $-2:1$, as $\boldsymbol\sigma\cdot\mathbf L$ requires. Their difference, $1.740+3.480=5.220$, is the first-order splitting. DKH1 and the Dirac equation both give $5.218\times10^{-4}$ hartree, or 114.5 cm$^{-1}$. The tempting Hamiltonian contains no spin and gives zero. The Darwin and spin-orbit terms it discards are, where they are not zero, between 0.25 and 0.78 times the size of the mass-velocity term it keeps. In p$_{1/2}$ the two have opposite signs and partly cancel.

For the DKH2 correction in p$_{1/2}$, $\langle(\nabla V)^2\rangle/8=12.731$ in atomic units. With $c=137.036$, $c^4=3.5265\times10^8$ and

$$\frac{12.731}{3.5265\times10^{8}}=3.610\times10^{-8}\ \text{hartree}.$$

The unexpanded DKH2 energy lies $3.607\times10^{-8}$ hartree above DKH1, and so does the Dirac energy to the digits given. In the same level the DKH1 shift differs from the sum of the three terms by $1.5\times10^{-7}$ hartree, about four times the DKH2 correction. At order $c^{-4}$ this difference has two sources: the $c^{-4}$ terms of the DKH1 operator, and the second-order effect of the $c^{-2}$ terms of (5), which the expectation values in nonrelativistic states leave out. Its size depends on the level. In s$_{1/2}$ and p$_{3/2}$ it has the opposite sign and magnitudes $2.3\times10^{-8}$ and $1.8\times10^{-8}$ hartree, below the DKH2 corrections of $2.6\times10^{-8}$ and $3.6\times10^{-8}$ hartree in those levels.

When $c$ is raised artificially from 16 to 32, the largest error among the three levels, relative to the Dirac energies, falls as $c^{-3.94}$ for DKH1 and $c^{-7.96}$ for DKH2. This agrees with the powers 4 and 8 found by counting. The numerical check carries out these comparisons.

## Solution of (c)

For $V=-Z/r$ we have $(\nabla V)^2=Z^2/r^4$. The 1s density is finite at the nucleus, so the expectation value contains $\int r^2\,dr/r^4$, which diverges at small $r$. Equation (8) cannot be used there: the expansion assumed $p\ll c$, and distances below about $1/c$ involve momenta above $c$.

The unexpanded $\mathcal E_2$ has a finite expectation value. Let $X$ be the upper right block of $\mathcal O_1$ and $w$ that of $W$. From (2) and (7),

$$X(\mathbf p,\mathbf p')=A_pA_{p'}V(\mathbf p,\mathbf p')\,\boldsymbol\sigma\cdot(\mathbf P-\mathbf P'),\qquad w=\frac{X}{E_p+E_{p'}},$$

and the electronic block of $\mathcal E_2$ is $\tfrac12(wX^\dagger+Xw^\dagger)$. The Coulomb kernel is $V(\mathbf p,\mathbf p')=-Z/(2\pi^2|\mathbf p-\mathbf p'|^2)$.

The nonrelativistic 1s function $\phi$ has momenta of order $Z$, while the intermediate momentum $\mathbf p$ turns out to be of order $c$. For $Z\ll c$ the outer momenta in the kernels can be set to zero, where $A=1$, $\mathbf P=0$ and $E=c^2$. The outer integrals then give $|\int\phi\,d^3p|^2=(2\pi)^3|\phi(\mathbf r=0)|^2=8\pi^2Z^3$, since $|\phi(\mathbf r=0)|^2=Z^3/\pi$. With $A^2P^2=(E_p-c^2)/(2E_p)$,

$$\langle\mathcal E_2\rangle\to8\pi^2Z^3\,\frac{Z^2}{4\pi^4}\int_0^\infty\frac{4\pi p^2\,dp}{p^4}\,\frac{E_p-c^2}{2E_p(E_p+c^2)} .$$

The constants combine to $8Z^5/\pi$. Substitute $p=cq$ and $E_p=c^2e$ with $e=\sqrt{1+q^2}$. The measure $dp/p^2$ gives $c^{-1}$ and the fraction gives $c^{-2}$. Using $q^2=(e-1)(e+1)$,

$$\langle\mathcal E_2\rangle\to\frac{8Z^5}{\pi c^3}\int_0^\infty\frac{dq}{2e(1+e)^2}.$$

The integral converges at both ends and comes from $q\sim1$, which justifies the assumption about $\mathbf p$. With $q=\sinh t$ and $u=t/2$ it becomes

$$\frac12\int_0^\infty\frac{dt}{(1+\cosh t)^2}=\frac14\int_0^\infty\frac{du}{\cosh^4u}=\frac14\int_0^1(1-s^2)\,ds=\frac16,\qquad s=\tanh u .$$

Therefore

$$\boxed{\langle\mathcal E_2\rangle_{1s}\to\frac{4Z^5}{3\pi c^3}\qquad(Z\ll c)}$$

The correction starts at $c^{-3}$, a power that the formal expansion does not contain. Cutting the divergent integral off at $r\sim1/c$ gives the same power, $c^{-4}\times c$.

For $Z=1$ at the physical $c$, the limiting formula gives $1.65\times10^{-7}$ hartree and the unexpanded operator, averaged over the nonrelativistic 1s function, $1.52\times10^{-7}$ hartree, so the formula exceeds the computed value by about 8% of that value. At $c=10^4$ the ratio of the computed value to the limit is 0.998. The ratio depends only on $Z/c$ and approaches 1 slowly: at the physical $c$ it is about 0.76 for $Z=5$ and 0.62 for $Z=10$, so the limiting formula gives the power of $c$ but not an accurate value beyond the lightest atoms.

The answer to (c) is no. For a point nucleus, the DKH2 correction to the 1s energy has to be computed with the unexpanded kernel (7). A nucleus of realistic size does not rescue (8). Its radius $R_{\rm nuc}$ is far below $1/c$, so the integral is cut off at $R_{\rm nuc}$ and (8) gives a finite value of order $Z^5/(c^4R_{\rm nuc})$. For hydrogen this is several hundred times the true correction, which stays close to the point-nucleus value.

## Numbers as computed

```
well depth D = 20.0 hartree
well width b = 1.5 bohr
speed of light c = 137.035999 a.u.
s1/2: nonrelativistic E = -14.10196302 hartree
s1/2: mass-velocity = -3.422102e-04 hartree
s1/2: Darwin = 2.664718e-04 hartree
s1/2: spin-orbit = 0.000000e+00 hartree
s1/2: sum of three = -7.573836e-05 hartree
s1/2: E(DKH1)-E(nonrel) = -7.576153e-05 hartree
s1/2: E(DKH2)-E(DKH1) = 2.646e-08 hartree
s1/2: E(Dirac)-E(DKH1) = 2.646e-08 hartree
s1/2: <(grad V)^2>/(8c^4) = 2.648e-08 hartree
s1/2: c^4 coefficient, DKH2-DKH1 = 9.338 a.u.
s1/2: <(grad V)^2>/8 = 9.338 a.u.
p1/2: nonrelativistic E = -10.47617451 hartree
p1/2: mass-velocity = -6.921956e-04 hartree
p1/2: Darwin = 2.109668e-04 hartree
p1/2: spin-orbit = -3.479821e-04 hartree
p1/2: sum of three = -8.292110e-04 hartree
p1/2: E(DKH1)-E(nonrel) = -8.290583e-04 hartree
p1/2: E(DKH2)-E(DKH1) = 3.607e-08 hartree
p1/2: E(Dirac)-E(DKH1) = 3.607e-08 hartree
p1/2: <(grad V)^2>/(8c^4) = 3.610e-08 hartree
p1/2: c^4 coefficient, DKH2-DKH1 = 12.731 a.u.
p1/2: <(grad V)^2>/8 = 12.731 a.u.
p3/2: nonrelativistic E = -10.47617451 hartree
p3/2: mass-velocity = -6.921956e-04 hartree
p3/2: Darwin = 2.109668e-04 hartree
p3/2: spin-orbit = 1.739911e-04 hartree
p3/2: sum of three = -3.072378e-04 hartree
p3/2: E(DKH1)-E(nonrel) = -3.072556e-04 hartree
p3/2: E(DKH2)-E(DKH1) = 3.606e-08 hartree
p3/2: E(Dirac)-E(DKH1) = 3.606e-08 hartree
p3/2: <(grad V)^2>/(8c^4) = 3.610e-08 hartree
p3/2: c^4 coefficient, DKH2-DKH1 = 12.731 a.u.
p3/2: <(grad V)^2>/8 = 12.731 a.u.
p splitting, spin-orbit term = 5.219732e-04 hartree
p splitting, DKH1 = 5.218027e-04 hartree
p splitting, Dirac = 5.218027e-04 hartree
p splitting, Dirac = 114.52 cm^-1
DKH1 error falls as c^-n, c=16 to 32: n = 3.94
DKH2 error falls as c^-n, c=16 to 32: n = 7.96
Coulomb 1s, Z=1: <DKH2 term> = 1.524e-07 hartree
Coulomb 1s: 4/(3 pi c^3) = 1.649e-07 hartree
Coulomb 1s: ratio to limit at c=10^4 = 0.9979
Coulomb 1s: falls as c^-n, n = 2.994
```
